# Which permittivity sets the capacitance of a tilted uniaxial film?

**Q:** I have a uniaxial high-permittivity film between two wide parallel electrodes, with its optic axis tilted from the film normal. The plates put charge on the top and bottom, so I take the displacement $\mathbf D$ along the normal $\mathbf n$. The energy density is $\mathbf D\cdot\varepsilon^{-1}\mathbf D/(2\varepsilon_0)$, so the capacitance must be governed by the normal component of the inverse tensor:

$$\frac{C}{A}=\frac{\varepsilon_0\,\varepsilon_{\rm inv}}{d},\qquad \varepsilon_{\rm inv}=\frac{1}{\mathbf n\cdot\varepsilon^{-1}\mathbf n}.$$

What could be wrong with that?

**A:** The energy density is right. The direction of $\mathbf D$ is the weak point. Plate charge fixes the normal component of $\mathbf D$ and says nothing about the in-plane one. What do the electrodes say about the in-plane electric field?

**Q:** An electrode is an equipotential, so there is none at its surface. But why should it vanish in the middle of the film?

**A:** Let $z$ run along $\mathbf n$, with the film at $0<z<d$ and the axis in the $xz$ plane at angle $\theta$ to $z$. Assume a static, linear response, no free charge in the film, and a tilt that is uniform over widths much larger than $d$. Far from the edges nothing depends on $x$ or $y$. Since $\nabla\times\mathbf E=0$,

$$\frac{\partial E_x}{\partial z}=\frac{\partial E_z}{\partial x}=0 .$$

So $E_x$ has the same value at every depth. It is zero inside an electrode that carries no lateral current, and tangential $\mathbf E$ is continuous at the interface, so $E_x=0$ throughout. The same argument gives $E_y=0$.

**Q:** Then what is the capacitance?

**A:** Let $\varepsilon_\parallel$ and $\varepsilon_\perp$ be the relative permittivities along and across the axis $\mathbf c=(\sin\theta,0,\cos\theta)$. From $\varepsilon=\varepsilon_\perp\mathbf 1+(\varepsilon_\parallel-\varepsilon_\perp)\,\mathbf c\mathbf c^{T}$,

$$\varepsilon_{zz}=\varepsilon_\parallel\cos^2\theta+\varepsilon_\perp\sin^2\theta,\qquad
\varepsilon_{xx}=\varepsilon_\parallel\sin^2\theta+\varepsilon_\perp\cos^2\theta,$$

$$\varepsilon_{xz}=(\varepsilon_\parallel-\varepsilon_\perp)\sin\theta\cos\theta .$$

With $E_x=E_y=0$, $D_z=\varepsilon_0\varepsilon_{zz}E_z$. Lateral uniformity and $\nabla\cdot\mathbf D=0$ make $D_z$ independent of $z$, hence $E_z$ too. Put the lower electrode at $V$ and the upper at zero, so that $E_z=V/d$. Gauss's law gives the lower plate a charge per area $D_z$, and

$$\frac{C}{A}=\frac{D_z}{V}=\frac{\varepsilon_0\,\varepsilon_{nn}}{d},\qquad \varepsilon_{nn}=\mathbf n\cdot\varepsilon\,\mathbf n=\varepsilon_{zz}.$$

The in-plane displacement is $D_x=\varepsilon_0\varepsilon_{xz}V/d$, which is not zero for a general tilt. It leaves no charge in the interior because it does not vary with $x$.

**Q:** But my energy formula contained the inverse tensor. Does it now fail?

**A:** No, provided it receives the whole vector. Since $\varepsilon^{-1}\mathbf D=\varepsilon_0\mathbf E$,

$$\frac{\mathbf D\cdot\varepsilon^{-1}\mathbf D}{2\varepsilon_0}=\frac{\mathbf D\cdot\mathbf E}{2}=\frac{D_zE_z}{2}=\frac{\varepsilon_0\varepsilon_{nn}}{2}\left(\frac Vd\right)^2 .$$

The term $D_xE_x$ drops out because $E_x=0$, although $D_x\neq0$. Multiplying by the volume $Ad$ gives $CV^2/2$ with the capacitance above.

**Q:** What field was I assuming when I set $D_x=0$?

**A:** You required $\varepsilon_{xx}E_x+\varepsilon_{xz}E_z=0$, so

$$E_x=-\frac{\varepsilon_{xz}}{\varepsilon_{xx}}E_z,\qquad
D_z=\varepsilon_0\left(\varepsilon_{zz}-\frac{\varepsilon_{xz}^2}{\varepsilon_{xx}}\right)E_z .$$

The $xz$ block of $\varepsilon$ has eigenvalues $\varepsilon_\parallel$ and $\varepsilon_\perp$, so its determinant is $\varepsilon_{xx}\varepsilon_{zz}-\varepsilon_{xz}^2=\varepsilon_\parallel\varepsilon_\perp$. The bracket is therefore $\varepsilon_\parallel\varepsilon_\perp/\varepsilon_{xx}$. Its reciprocal is $\cos^2\theta/\varepsilon_\parallel+\sin^2\theta/\varepsilon_\perp=(\varepsilon^{-1})_{zz}$, so the bracket is your $\varepsilon_{\rm inv}$. The price is a uniform field along the electrode surface, and hence a voltage between two ends of the same electrode.

**Q:** Is the difference large enough to matter?

**A:** Divide one result by the other and use the determinant again:

$$\frac{\varepsilon_{nn}}{\varepsilon_{\rm inv}}=\frac{\varepsilon_{xx}\varepsilon_{zz}}{\varepsilon_\parallel\varepsilon_\perp}
=1+\frac{\varepsilon_{xz}^2}{\varepsilon_\parallel\varepsilon_\perp}
=1+\frac{(\varepsilon_\parallel-\varepsilon_\perp)^2\sin^2 2\theta}{4\,\varepsilon_\parallel\varepsilon_\perp}.$$

For positive permittivities the ratio is never below one. It equals one at $\theta=0$ or $90^\circ$, or when the film is isotropic, and it is largest at $45^\circ$.

Take $\varepsilon_\parallel=170$ and $\varepsilon_\perp=90$, rough values in the regime of rutile TiO$_2$ at room temperature. Choose $\theta=45^\circ$, $d=20$ nm and $V=0.5$ V. Then $\varepsilon_{nn}=\varepsilon_{xx}=(170+90)/2=130$ and $\varepsilon_{xz}=(170-90)/2=40$, whereas $\varepsilon_{\rm inv}=170\times90/130=117.7$. The capacitances are

$$\frac CA=\frac{\varepsilon_0\times130}{20\ \text{nm}}=5.755\ \mu\text{F/cm}^2
\quad\text{and}\quad
\frac{\varepsilon_0\times117.69}{20\ \text{nm}}=5.210\ \mu\text{F/cm}^2 .$$

The inverse rule is 9.5% low relative to the correct value.

The normal field is $0.5\ \text V/20\ \text{nm}=0.250$ MV/cm. Your assumption implies $E_x=-(40/130)\times0.250=-0.0769$ MV/cm. Along an electrode 10 µm wide that is a voltage of magnitude 76.9 V, in a capacitor biased at 0.5 V.

**Q:** What if I use the inverse rule to extract $\varepsilon_\parallel$ from a measured capacitance?

**A:** The error grows. Hold $\varepsilon_\perp=90$ and the tilt fixed, and suppose the measurement has correctly given 130. Your rule would read

$$\frac1{130}=\frac{1}{2\varepsilon_\parallel}+\frac{1}{2\times90}
\quad\Longrightarrow\quad
\frac1{\varepsilon_\parallel}=\frac2{130}-\frac1{90},$$

which gives $\varepsilon_\parallel=234$ instead of 170, an overestimate of 38% relative to the true value.

**Q:** Most of this permittivity comes from ions moving. With the plate charge fixed, wouldn't they settle into the state with $\mathbf D$ along the normal?

**A:** We can let them settle and see. Let $\mathbf P_e$ be the electronic polarization, with susceptibility $\chi_e=\varepsilon^\infty-\mathbf 1$. Let $\mathbf P_i$ be the additional ionic part, with $\chi_i=\varepsilon-\varepsilon^\infty$; both tensors are positive here. At fixed $D_n$ and zero in-plane field the energy density is

$$u=\frac{1}{2\varepsilon_0}\left[(D_n-P_n)^2+\mathbf P_e\cdot\chi_e^{-1}\mathbf P_e+\mathbf P_i\cdot\chi_i^{-1}\mathbf P_i\right],$$

with $\mathbf P=\mathbf P_e+\mathbf P_i$. The first term is the field energy, because $D_n-P_n=\varepsilon_0E_n$. Setting the derivatives with respect to $\mathbf P_e$ and $\mathbf P_i$ to zero gives

$$\mathbf P_e=\varepsilon_0E_n\,\chi_e\mathbf n,\qquad \mathbf P_i=\varepsilon_0E_n\,\chi_i\mathbf n .$$

Take the normal components and add $\varepsilon_0E_n$:

$$D_n=\varepsilon_0\left[1+(\chi_e)_{nn}+(\chi_i)_{nn}\right]E_n=\varepsilon_0\varepsilon_{nn}E_n .$$

The stationary point is a minimum because $u$ is a positive quadratic form. The ions do acquire an in-plane displacement, and no in-plane field opposes it.

If $D_x=D_y=0$ were enforced instead, the in-plane field would be $-\mathbf P_t/\varepsilon_0$, where $\mathbf P_t$ is the in-plane polarization. This adds $P_t^2/(2\varepsilon_0)$ to $u$. Minimization then gives $\mathbf P=\varepsilon_0(\varepsilon-\mathbf 1)\mathbf E$ with $\mathbf D$ along $\mathbf n$, which is your $\varepsilon_{\rm inv}$. That one depolarizing term is the difference between the two answers.

With rough electronic values $\varepsilon^\infty_\parallel=8$ and $\varepsilon^\infty_\perp=7$, the normal component is $\varepsilon^\infty_{nn}=7.5$, vacuum included. The ions supply the remaining 122.5 of the 130.

**Q:** So is there any capacitor for which my formula is right?

**A:** Yes, in the limit of one that is narrow along the direction of tilt. Consider a pillar of width $w$ in the $x$ direction, long in $y$, with no flux of $\mathbf D$ through its sides. Define its effective permittivity by $C=\varepsilon_0\varepsilon_{\rm eff}A/d$. Two variational arguments confine it.

First fix the voltage. Among all potentials with the right electrode values, the true $\phi$ minimizes $\tfrac12\varepsilon_0\int\nabla\phi\cdot\varepsilon\nabla\phi\,d^3r$, and the minimum is $CV^2/2$. To see this, add a change $\eta$ that vanishes on the electrodes. The cross term integrates by parts to zero, since $\nabla\cdot\mathbf D=0$ inside and no flux crosses the sides, and the term quadratic in $\eta$ is positive. A linear trial potential has energy $\varepsilon_0\varepsilon_{nn}AV^2/(2d)$, so $\varepsilon_{\rm eff}\le\varepsilon_{nn}$.

Now fix the charge $Q$. Among divergence-free fields with total flux $Q$ and no side flux, the true $\mathbf D$ minimizes $\int\mathbf D\cdot\varepsilon^{-1}\mathbf D\,d^3r/(2\varepsilon_0)$, and the minimum is $Q^2/(2C)$. A change $\boldsymbol\delta$ gives a cross term $-\int\boldsymbol\delta\cdot\nabla\phi\,d^3r$. This becomes a surface integral of $\phi\,\delta_n$, which vanishes because $\phi$ is constant on each electrode and $\boldsymbol\delta$ carries no net flux. Your field, $\mathbf D=(Q/A)\mathbf n$, is an allowed trial. Its energy is $Q^2d/(2\varepsilon_0\varepsilon_{\rm inv}A)\ge Q^2/(2C)$, so

$$\varepsilon_{\rm inv}\le\varepsilon_{\rm eff}\le\varepsilon_{nn}.$$

**Q:** Which end of that range applies at a given width?

**A:** A wide pillar feels its sides over a limited distance. The disturbance $\eta$ of the potential vanishes on both electrodes and obeys

$$\varepsilon_{xx}\eta_{xx}+2\varepsilon_{xz}\eta_{xz}+\varepsilon_{zz}\eta_{zz}=0,$$

where subscripts on $\eta$ are derivatives. Try $\eta=e^{-kx}e^{az}\sin(\pi z/d)$. The cosine terms cancel if $a=k\varepsilon_{xz}/\varepsilon_{zz}$. The sine terms then require

$$k^2\left(\varepsilon_{xx}-\frac{\varepsilon_{xz}^2}{\varepsilon_{zz}}\right)=\varepsilon_{zz}\frac{\pi^2}{d^2}
\quad\Longrightarrow\quad
k=\frac{\pi}{d}\,\frac{\varepsilon_{nn}}{\sqrt{\varepsilon_\parallel\varepsilon_\perp}} .$$

Here the decay length $1/k$ is a fraction of the thickness, so the loss of $\varepsilon_{\rm eff}$ fades as $d/w$. In a narrow pillar the opposite happens. Away from the ends, fields vary along $z$ over a length $d$, and $D_x$ starts from zero at a side. By $\partial_xD_x=-\partial_zD_z$ it can then grow to at most about $(w/d)D_z$.

Solving the field equation numerically for the $45^\circ$ film gives:

| $w/d$ | 0.05 | 0.2 | 1 | 5 | 20 |
|---|---|---|---|---|---|
| $\varepsilon_{\rm eff}$ | 118.0 | 118.9 | 123.7 | 128.6 | 129.7 |

In the middle of the narrowest pillar $E_x/E_z=-0.3077$, which is $-40/130$, the ratio your assumption demands. In the middle of the widest one the ratio is zero to rounding error.

**Q:** A pillar with sealed sides sounds artificial. Could a real film behave that way?

**A:** For a free-standing pillar between wide plates, zero side flux is an approximation, and the parallel capacitance of the surroundings must be subtracted. When $w$ is comparable to $d$ it needs surroundings of much lower permittivity than the film: at $w=d$, $\varepsilon_{\rm eff}$ moves from 123.7 to 123.9 for an outside permittivity of 3.9 and to 126.8 for 130. A much narrower pillar is nearly sealed by its shape alone: at $w/d=0.05$ it moves from 118.0 only to 119.3 for an outside permittivity of 130. If the electrodes cover only the ends of the pillar, the stray field is negligible only when $\varepsilon_{\rm eff}\,w/d$ is far above the outside permittivity; at $w/d=0.05$ in vacuum it adds more than the whole gap between $\varepsilon_{\rm inv}$ and $\varepsilon_{nn}$. A film of columnar grains of equal width, with flat boundaries normal to $x$ and alternating tilts $+\theta$ and $-\theta$, meets the condition by symmetry. Reflection in a grain boundary changes the sign of $\varepsilon_{xz}$ and also exchanges the grains, so the structure is unchanged and $\phi$ is even about the boundary. Then $D_x$ is odd. It must also be continuous if the boundary holds no free charge, so it vanishes there. Each grain acts as a sealed pillar of its own width. A periodic twinned film with $w=d$, solved separately, also gives 123.7. The word "wide" therefore applies to the regions of uniform tilt as well as to the electrodes. The orientation of the boundaries matters. If the same $\pm\theta$ grains meet on planes normal to $y$, then $D_y=0$ on both sides, the uniform field $V/d$ still solves the problem, and $\varepsilon_{\rm eff}=\varepsilon_{nn}$ at any grain width. Very narrow square columns tilted $45^\circ$ toward random azimuths fall in between, at about 123 to 124, roughly halfway from $\varepsilon_{\rm inv}$ to $\varepsilon_{nn}$.

**Q:** Suppose a gate stack has a thin oxide under the high-permittivity film. Does that bring the inverse tensor back?

**A:** It brings back a sum of reciprocals, but of normal components. The curl argument runs through the whole stack, so $E_x=0$ in every layer. $D_z$ is common to all layers, and adding the voltage drops $t_jD_z/(\varepsilon_0\varepsilon_{nn,j})$ over thicknesses $t_j$ gives

$$\frac{\varepsilon_0A}{C}=\sum_j\frac{t_j}{\varepsilon_{nn,j}} .$$

With 0.7 nm of SiO$_2$, permittivity 3.9, the sum is $20/130+0.7/3.9$ nm and $C/A=2.656$ µF/cm². The inverse rule for the film gives 2.534 µF/cm², now 4.6% low, because the oxide takes more than half of the voltage and is unaffected by the mistake.

**Q:** Could I settle the matter by measuring one capacitor?

**A:** Not safely. The inputs below are rough, and each effect is varied alone.

- **Electrode screening.** In an electrode with screening length $\lambda$ and background permittivity $\varepsilon_b$, the potential decays as $e^{-s/\lambda}$ with depth $s$ into the metal. Its surface field is the potential drop divided by $\lambda$, so the drop is $\lambda D_z/(\varepsilon_0\varepsilon_b)$. Two electrodes add $2\lambda/\varepsilon_b$ to the sum above. With $\lambda=0.05$ nm and $\varepsilon_b=1$, the capacitance of the film without oxide falls by 39%, far more than the 9.5% in dispute. A larger $\varepsilon_b$ reduces this.
- **Tilt.** A change of $-5^\circ$ or $+5^\circ$ moves $\varepsilon_{nn}$ by $+5.3\%$ or $-5.3\%$.
- **Temperature.** Warming by 60 K at $-0.1\%$ per kelvin lowers the capacitance by 6%.

Use a thickness series instead. If the interfaces, tilt and permittivity stay the same, and the regions of uniform tilt are much wider than every thickness in the series, the screening term is constant and the slope of $\varepsilon_0A/C$ against $d$ is $1/\varepsilon_{nn}$. The width condition matters: for twinned grains 20 nm wide between ideal electrodes, films of 20 and 40 nm give a slope corresponding to about 118, close to the inverse value. Twins 200 nm wide still give about 128. For a laterally uniform film, a one-dimensional model with $\varepsilon_{nn}=130$ and screened electrodes returns 130.0 from the 20 and 40 nm slope, which shows that the screening term drops out. To decide between the two rules you still need independent measurements of the tilt and of both $\varepsilon_\parallel$ and $\varepsilon_\perp$, at the same temperature. If $\varepsilon_\parallel$ were left free, either rule could be fitted to a slope of 130; the inverse rule fails to fit only above its ceiling $\varepsilon_\perp/\sin^2\theta$, which is 180 here.

**Q:** And how close is the example to a real device?

**A:** The permittivities are of the size found in bulk rutile; a thin film can fall below that. The $45^\circ$ tilt was chosen to maximize the relative error of the inverse rule for the bare film, and 20 nm is thick for a transistor gate. The film field is a quarter of a rough breakdown field of 1 MV/cm. For a 1 eV electrode barrier at 300 K, with the free-electron Richardson constant and image-force lowering, the estimated thermionic leakage is $2.5\times10^{-9}$ A/cm², against a displacement current of 1.81 A/cm² for a 0.5 V amplitude at 100 kHz. Treating the film as an insulator is reasonable under those assumptions, but they are favourable. The estimate rises to about $10^{-2}$ A/cm² for a 0.6 eV barrier and exceeds the displacement current at 0.4 eV, and it leaves out conduction through defects such as oxygen vacancies, which can dominate in real rutile films.

The version on silicon is less secure. Placing the silicon charge 1 nm from the interface lowers the stack capacitance by 20%. The oxide carries 3.85 MV/cm if no voltage drops in the silicon and about 3.1 MV/cm with that drop included; in either case its WKB tunnelling transparency is about $10^{-3.8}$ for a 3.1 eV barrier and an effective mass of $0.5\,m_e$, and about $10^{-2.9}$ for $0.3\,m_e$, so leakage needs its own calculation. These effects change the total capacitance or add a current. They do not restore the inverse rule, as long as the stack is laterally uniform and its electrodes carry no lateral voltage. The remaining values are in the numerical output below.

## Table of computed values

```
static permittivity along, across axis: 170, 90
electronic part along, across axis: 8, 7
tilt 45 deg, film 20 nm, bias 0.5 V
temperature 300 K, electrode width 10 um
eps_xx 130.0, eps_xz 40.0, eps_nn 130.0
inverse-tensor value 117.69
eps_nn / inverse value: 1.1046
eps_nn electronic 7.50, ionic 122.50
tilt 0 deg: eps_nn 170.0, inverse 170.0
tilt 30 deg: eps_nn 150.0, inverse 139.1
tilt 45 deg: eps_nn 130.0, inverse 117.7
tilt 60 deg: eps_nn 110.0, inverse 102.0
tilt 90 deg: eps_nn 90.0, inverse 90.0
capacitance, correct: 5.755 uF/cm2
capacitance, inverse rule: 5.210 uF/cm2
inverse-rule error: -9.5 %
normal field: 0.250 MV/cm
plate charge D_z: 2.878 uC/cm2
in-plane D_x: 0.885 uC/cm2
false in-plane field: -0.0769 MV/cm
false voltage along electrode: 76.9 V
axial permittivity misread by inverse rule: 234.0
grain width/thickness 0.05: effective permittivity 118.0
grain width/thickness 0.2: effective permittivity 118.9
grain width/thickness 1: effective permittivity 123.7
grain width/thickness 5: effective permittivity 128.6
grain width/thickness 20: effective permittivity 129.7
largest mesh change: 0.031 %
E_x/E_z mid-pillar, width/thickness 0.05: -0.3077
|E_x/E_z| mid-film, width/thickness 20: 8.0e-15
twinned film, width/thickness 1: 123.7
SiO2 layer: 0.7 nm, permittivity 3.9
film+SiO2, correct: 2.656 uF/cm2
film+SiO2, field solution: 2.656 uF/cm2
film+SiO2, inverse rule: 2.534 uF/cm2
film+SiO2, inverse-rule error: -4.6 %
Neglected effects (rough inputs):
screening length 0.05 nm, electrode background 1
screening changes C by -39.4 %
eps_nn from slope, 20 and 40 nm films: 130.0
tilt -5, +5 deg: 5.3, -5.3 %
edge loss at full electrode width: 0.0105 %
warming 60 K at -0.1 %/K: -6 %
field / breakdown field of 1 MV/cm: 0.25
barrier 1.0 eV, Schottky lowering 0.069 eV
thermionic leakage: 2.5e-09 A/cm2
displacement current at 100 kHz: 1.81 A/cm2
log10 film tunnelling (mass 0.5): -54
SiO2 field in stack: 3.85 MV/cm
log10 SiO2 tunnelling (3.1 eV, mass 0.5): -3.8
Si charge centroid 1 nm, permittivity 11.7
Si centroid changes stack C by -20.4 %
```
